# Notes: the energy-independent mass in the BenDaniel-Duke step formula, for oblique incidence at GaN/AlGaN

## Where the assumption sits

The plane $z=0$ separates material 1 ($z<0$, GaN, the incidence side) from material 2 ($z>0$, AlGaN). The interface is abrupt, the bands are flat on each side, and the interface carries no potential of its own. The conduction edge rises by $\Delta E_c>0$. I measure kinetic energy from the local edge: $\varepsilon_1=E-E_{c1}$ and $\varepsilon_2=\varepsilon_1-\Delta E_c$, both positive.

The starting equation is

$$-\frac{\hbar^2}{2}\nabla\cdot\left[\frac{1}{m(z)}\nabla\psi\right]+E_c(z)\,\psi=E\psi .$$

A jump in $\psi$ would leave a derivative of a delta function that nothing balances, so $\psi$ is continuous. Integrating over a vanishing interval around $z=0$ then makes $(1/m)\,\partial_z\psi$ continuous. In-plane translation symmetry conserves $\mathbf k_\parallel$. With incident, reflected and transmitted amplitudes $1,r,t$ and $v_i=\hbar k_{zi}/m_i$,

$$1+r=t,\qquad v_1(1-r)=v_2t,$$

$$r_0=\frac{v_1-v_2}{v_1+v_2},\qquad T_0=\frac{v_2}{v_1}|t|^2=\frac{4v_1v_2}{(v_1+v_2)^2}.$$

At normal incidence $v_i^2=2\varepsilon_i/m_i$. Setting $v_1=v_2$ gives $T_0=1$ at $\varepsilon_1=\Delta E_c\,m_1/(m_1-m_2)$, which is a positive energy if and only if $m_2<m_1$.

The assumption I want to look at is hidden in the symbol $m(z)$: the mass depends on position but not on $E$. It enters twice, once in $k_{zi}$ through the parabolic dispersion, and once in the matching condition through $1/m_i$. The two entries push $v_i$ in opposite directions, so I have to keep both.

## Dropping it: a two-band model

I couple the conduction envelope $F_s$ to a three-component valence envelope $\mathbf F$ by an isotropic momentum parameter $P$, taken equal in both materials. Spin-orbit coupling, remote bands and the free-electron kinetic term are left out of the model:

$$(E_c-E)F_s+P\,\nabla\cdot\mathbf F=0,\qquad (E_v-E)\mathbf F-P\,\nabla F_s=0 .$$

For $E>E_v$ on both sides, the second equation gives $\mathbf F=-P\nabla F_s/(E-E_v)$. Inserting it in the first,

$$-\nabla\cdot\left[\frac{P^2}{E-E_v(z)}\nabla F_s\right]+E_c(z)F_s=EF_s .$$

This is the BenDaniel-Duke form with $\hbar^2/2m_i(E)=P^2/(E-E_{vi})$. Writing $E_{gi}$ for the gap, $m_i=\hbar^2E_{gi}/2P^2$ for the band-edge mass, and $x_i=\varepsilon_i/E_{gi}$,

$$m_i(E)=m_i(1+x_i),\qquad k_i^2=\frac{2m_i\varepsilon_i}{\hbar^2}(1+x_i).$$

A common $P$ also fixes the mass ratio: $m_2/m_1=E_{g2}/E_{g1}$.

The first-order equations contain $\partial_zF_z$ and $\partial_zF_s$ with bounded partners, so $F_s$ and $F_z$ are continuous. Continuity of $F_z$ is continuity of $\partial_zF_s/m(E)$. The flux is $(\hbar/m(E))\,\mathrm{Im}(F_s^*\partial_zF_s)$. The earlier algebra therefore carries over with

$$T=\frac{4u_1u_2}{(u_1+u_2)^2},\qquad u_i=\frac{\hbar k_{zi}}{m_i(1+x_i)} .$$

A trap for myself: $u_i$ is not the group velocity. Differentiating $(E-E_c)(E-E_v)=P^2k^2$ gives a group velocity with $z$ component $u_i(1+x_i)/(1+2x_i)$. The quantity that matches is flux per $|F_s|^2$, and $|F_s|^2$ is only part of the norm.

## The first correction at fixed angle

I hold $E$ and the angle of incidence $\theta_1$ fixed, and expand in $x_1$ and $x_2$ at fixed band-edge masses. Let $\theta_2$ be the refracted angle of the parabolic problem,

$$\sin^2\theta_2=\frac{m_1\varepsilon_1}{m_2\varepsilon_2}\sin^2\theta_1 .$$

On side 1 the wave vector grows by $\sqrt{1+x_1}$ and the mass by $1+x_1$, so

$$\frac{u_1}{v_1}=\frac{1}{\sqrt{1+x_1}}\simeq1-\frac{x_1}{2}.$$

On side 2 the conserved $k_\parallel^2$ has grown by the factor $1+x_1$, while the total $k_2^2$ has grown by $1+x_2$. Subtracting,

$$\frac{u_2}{v_2}=\frac{1}{1+x_2}\sqrt{1+\frac{x_2-x_1\sin^2\theta_2}{\cos^2\theta_2}}
\simeq1-x_2+\frac{x_2-x_1\sin^2\theta_2}{2\cos^2\theta_2}.$$

The logarithm of $T$ responds to the two flux factors with opposite weights:

$$\delta\ln T=r_0\left(\delta\ln u_2-\delta\ln u_1\right).$$

Putting the pieces together, the terms collapse to

$$\boxed{\;\delta\ln T\Big|_{\theta_1}=r_0\,(x_1-x_2)\left(1-\frac{1}{2\cos^2\theta_2}\right)\;}$$

At normal incidence the bracket is $1/2$. Using group velocities in place of $u_i$ would add $r_0(x_1-x_2)$ and triple the normal-incidence correction.

The bracket vanishes at $\theta_2=45^\circ$. For $r_0>0$ and $x_1>x_2$, the energy-dependent mass raises the transmission when the refracted wave is steeper than this and lowers it when the refracted wave is more grazing. The expansion needs $x_1,x_2\ll1$ and $|x_2-x_1\sin^2\theta_2|\ll\cos^2\theta_2$, so it fails as $\theta_2$ approaches $90^\circ$.

## The same correction at fixed in-plane wave vector

If I label the incident state by $E$ and $k_\parallel$ instead, the answer changes, because one $k_\parallel$ belongs to different angles in the two dispersions. I now let $\theta_1$ denote the parabolic angle belonging to that $k_\parallel$. Then on each side

$$\frac{u_i}{v_i}=\frac{\sqrt{1+x_i/\cos^2\theta_i}}{1+x_i},$$

$$\delta\ln T\Big|_{k_\parallel}=r_0\left[x_2\left(\frac{1}{2\cos^2\theta_2}-1\right)-x_1\left(\frac{1}{2\cos^2\theta_1}-1\right)\right].$$

At $\theta_1=0$ both versions agree. Away from it they differ at first order, so a quoted correction has to name what was held fixed.

## Size at GaN/AlGaN

For GaN I use the compiled gap $E_{g1}=$ 3.44 eV at 300 K (Wing 2021). For the AlGaN layer I assume a gap of 4.0 eV and a conduction step of 0.35 eV. The electron arrives with $\varepsilon_1=$ 0.6 eV. The band-edge mass of GaN drops out, since $T$ depends on the masses through their ratio, here $m_2/m_1=$ 1.16. The expansion parameters are $x_1=$ 0.174 and $x_2=$ 0.0625.

The table gives $T_0$ and the relative change of $T$ in percent. "First" is the formula for $\delta\ln T$, and "full" is $T/T_0-1$ from the two-band $u_i$ without expansion.

| $\theta_1$ | $T_0$ | fixed angle, first | fixed angle, full | fixed $k_\parallel$, first | fixed $k_\parallel$, full |
|---|---|---|---|---|---|
| 0° | 0.937 | 1.41 | 1.21 | 1.41 | 1.21 |
| 20° | 0.918 | 1.09 | 0.925 | 1.56 | 1.37 |
| 35° | 0.828 | −2.59 | −3.21 | 3.29 | 2.98 |

Every change in the table is smaller than one twentieth. At fixed angle the first-order correction changes sign at $\theta_1=$ 29.5°, where the refracted wave runs at $45^\circ$. In the last row the two conventions give opposite signs: the transmission falls at fixed angle and rises at fixed $k_\parallel$. These sizes belong to the model, because they rest on the assumed gap and step of the AlGaN layer.

## Where a small correction to T is the wrong picture

Total reflection sets in when $k_\parallel$ equals the full wave vector of side 2. The two dispersions give

$$\sin^2\theta_c^{(0)}=\frac{m_2\varepsilon_2}{m_1\varepsilon_1},\qquad
\sin^2\theta_c=\frac{m_2\varepsilon_2}{m_1\varepsilon_1}\,\frac{1+x_2}{1+x_1}.$$

For the numbers above the cutoff moves from 44.1° to 41.5°. Between these angles the parabolic formula predicts a transmitted wave, and the two-band model predicts none. There I have to correct the cutoff first and cannot multiply $T_0$ by a factor near one.

## What happens to the reflectionless energy

At normal incidence the two-band dispersion gives $u_i^2=(4P^2/\hbar^2)\,\varepsilon_i/(\varepsilon_i+E_{gi})$. Equating the two sides and clearing denominators,

$$\varepsilon_1(\varepsilon_2+E_{g2})-\varepsilon_2(\varepsilon_1+E_{g1})
=\varepsilon_1(E_{g2}-E_{g1})+\Delta E_c\,E_{g1}=0 .$$

The quadratic terms cancel, leaving

$$\varepsilon_1=\frac{\Delta E_c\,E_{g1}}{E_{g1}-E_{g2}}=\frac{\Delta E_c\,m_1}{m_1-m_2}.$$

With a common $P$, the parabolic condition for $T=1$ survives unchanged, although $T$ on either side of that energy does not. The first-order formula agrees: $v_1=v_2$ makes $r_0=0$, and the common $P$ makes $x_1=x_2$ at the same energy.

In the GaN/AlGaN model $E_{g2}>E_{g1}$, so the barrier mass is the larger one. The left side of the condition is then positive at every energy above the step, and normal incidence has no reflectionless energy, with or without the energy dependence of the mass.